**Monolayer–bilayer crossover of simple-cubic islands**

The program tests the result that a square bilayer of $N$ atoms has lower energy than a square monolayer when $N>16(\sqrt2-1)^2/d^2$, where $d$ is the fractional weakening of the substrate bond relative to the film bond $J$. It counts bonds on finite islands, interpolates the energies, and asserts that the crossings agree with this formula for three values of $d$, and with the corresponding formulas for the trilayer and for second-neighbour bonds. It also asserts that equal layers are the best four-layer-or-less stacks on a grid at four sizes. The whole-atom bond bound is asserted by full enumeration of connected layers up to 9 atoms, and one filling sequence is asserted to reach it up to 1000 atoms. For $d=0.1$ the output gives a smooth crossover at 274.5 atoms and a trilayer crossover at about 1455. With whole atoms, the bilayer first wins at 242 atoms and last fails to win at 301, within a scan up to 1000. For $J=0.3$ eV the barrier along compact shapes is 1.85 eV at the smooth crossover. The remaining lines give simple estimates of how bond strength, second neighbours, misfit and vibrations move the crossover. The second-neighbour value of 327 atoms holds only for equal square layers: an inset upper layer and trimmed corners remove nearly all of that shift. The vibrational value of 301 atoms covers only vertical motion without lateral coupling, so it does not give the size of the full vibrational effect.

## Check in Python

```python
# Result under test: on a simple-cubic lattice with film bond J and substrate
# bond (1-d)J, a square bilayer island of N atoms has lower energy than a
# square monolayer island of N atoms when N > 16 (sqrt(2)-1)^2 / d^2.
# Symbols: d = fractional weakening of the substrate bond, h = number of layers,
# eta = second-neighbour bond divided by J. Energies are in units of J unless
# a name ends in _eV. Side lengths are in lattice spacings unless marked nm.
from functools import lru_cache
from math import sqrt, isqrt, log
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

d = 0.1
J_eV = 0.3
spacing_nm = 0.29
T = 300.0
kT_eV = k_B * T / q_e


def threshold(weakening):
    return 16 * (sqrt(2) - 1) ** 2 / weakening ** 2


def layer_crossing(h, weakening):
    return (2 * h * (h + 1) * (sqrt(h + 1) - sqrt(h)) / weakening) ** 2


def smooth_difference(N, weakening):
    return 2 * (sqrt(2) - 1) * sqrt(N) - weakening * N / 2


# ---- explicit bond counting on finite islands over an infinite substrate ----
FIRST = [(1, 0, 0), (0, 1, 0), (0, 0, -1)]
SECOND = [(1, 1, 0), (1, -1, 0), (1, 0, -1), (-1, 0, -1), (0, 1, -1), (0, -1, -1)]


@lru_cache(None)
def count_bonds(side, h):
    sites = {(x, y, z) for x in range(side) for y in range(side) for z in range(h)}
    result = []
    for directions in (FIRST, SECOND):
        film = substrate = 0
        for x, y, z in sites:
            for dx, dy, dz in directions:
                if z + dz < 0:
                    substrate += 1
                elif (x + dx, y + dy, z + dz) in sites:
                    film += 1
        result += [film, substrate]
    return tuple(result)


def counted_curve(h, weakening, eta=0.0):
    """Counted energy, interpolated as a function of sqrt(N)."""
    sides = range(3, int(42 / sqrt(h)) + 2)
    root_N, energy = [], []
    for side in sides:
        f1, s1, f2, s2 = count_bonds(side, h)
        root_N.append(sqrt(h) * side)
        energy.append(-f1 - (1 - weakening) * s1
                      - eta * (f2 + (1 - weakening) * s2))
    return CubicSpline(root_N, energy)


def counted_crossing(h_low, h_high, weakening, eta=0.0):
    low = counted_curve(h_low, weakening, eta)
    high = counted_curve(h_high, weakening, eta)
    return brentq(lambda r: float(high(r) - low(r)), 6.0, 41.0) ** 2


N_star = threshold(d)
N_counted = counted_crossing(1, 2, d)
for weakening in (0.05, 0.1, 0.2):
    counted = counted_crossing(1, 2, weakening)
    assert abs(counted / threshold(weakening) - 1) < 1e-7
N_tri = layer_crossing(2, d)
N_tri_counted = counted_crossing(2, 3, d)
assert abs(N_tri_counted / N_tri - 1) < 1e-7

mono, bi = counted_curve(1, d), counted_curve(2, d)
sample_sizes = (100, 200, 275, 400)
for N in sample_sizes:
    counted = float(bi(sqrt(N)) - mono(sqrt(N)))
    assert abs(counted - smooth_difference(N, d)) < 1e-7


def counted_difference(N):
    return float(bi(sqrt(N)) - mono(sqrt(N)))


slope = (counted_difference(N_star + 0.5) - counted_difference(N_star - 0.5))
assert abs(slope + d / 4) < 1e-5

# ---- unequal layers: scan all stacks of up to four layers on a grid ----
def best_stack(N, units=60):
    best = None
    for a in range(units // 4, units + 1):
        for b in range(0, min(a, units - a) + 1):
            for c in range(0, min(b, units - a - b) + 1):
                last = units - a - b - c
                if last > c:
                    continue
                sizes = np.array([a, b, c, last]) * N / units
                energy = 2 * np.sqrt(sizes).sum() + d * sizes[0]
                if best is None or energy < best[0]:
                    best = (energy, (a, b, c, last))
    return best[1]


assert best_stack(270) == (60, 0, 0, 0)
assert best_stack(280) == (30, 30, 0, 0)
assert best_stack(1400) == (30, 30, 0, 0)
assert best_stack(1500) == (20, 20, 20, 0)

# ---- whole atoms: greatest number of lateral bonds in one layer ----
def edge_cost(n):
    """ceil(2 sqrt(n)) in integer arithmetic."""
    return isqrt(4 * n - 1) + 1 if n > 0 else 0


def lateral_bonds(cells):
    return sum(((x + 1, y) in cells) + ((x, y + 1) in cells) for x, y in cells)


shapes = {frozenset([(0, 0)])}
largest_enumerated = 9
for n in range(1, largest_enumerated + 1):
    assert max(map(lateral_bonds, shapes)) == 2 * n - edge_cost(n)
    if n == largest_enumerated:
        break
    grown = set()
    for shape in shapes:
        for x, y in shape:
            for cell in ((x + 1, y), (x - 1, y), (x, y + 1), (x, y - 1)):
                if cell not in shape:
                    new = list(shape) + [cell]
                    x0 = min(p[0] for p in new)
                    y0 = min(p[1] for p in new)
                    grown.add(frozenset((p[0] - x0, p[1] - y0) for p in new))
    shapes = grown

# One filling order reaches the bound at every size, so layers can be nested.
order = []
for shell in range(32):
    order += [(shell, y) for y in range(shell)]
    order += [(x, shell) for x in range(shell + 1)]
filled, bonds = set(), 0
for x, y in order[:1000]:
    bonds += sum(p in filled for p in ((x + 1, y), (x - 1, y), (x, y + 1), (x, y - 1)))
    filled.add((x, y))
    assert bonds == 2 * len(filled) - edge_cost(len(filled))


def integer_difference_tenths(N):
    """Best two-layer energy minus monolayer energy, in J/10, for d = 1/10."""
    return min(10 * (edge_cost(N - top) + edge_cost(top) - edge_cost(N)) - top
               for top in range(1, N // 2 + 1))


scan_limit = 1000
integer_diff = {N: integer_difference_tenths(N) for N in range(2, scan_limit + 1)}
first_win = min(N for N, value in integer_diff.items() if value < 0)
last_no_win = max(N for N, value in integer_diff.items() if value >= 0)
assert first_win < N_star < last_no_win < 600

# ---- barrier along compact two-layer shapes at the crossing ----
def profile(x):
    return 2 * sqrt(N_star) * (sqrt(x) + sqrt(1 - x) - 1) - d * x * N_star


peak = minimize_scalar(lambda x: -profile(x), bounds=(1e-6, 0.5), method="bounded",
                       options={"xatol": 1e-10})
barrier = -peak.fun
assert abs(profile(0.5)) < 1e-10 and barrier > 0
N_int = 275
integer_barrier = max(edge_cost(N_int - top) + edge_cost(top) - edge_cost(N_int)
                      - d * top for top in range(1, N_int // 2 + 1))
assert abs(integer_barrier - barrier) < 2.0  # rounding of three edge lengths

# ---- neglected effects ----
eta = 0.1
quad = d * (1 + 4 * eta) / 2
lin = 2 * (sqrt(2) - 1) + eta * (6 * sqrt(2) - 4)
N_second = ((lin + sqrt(lin ** 2 - 8 * eta * quad)) / (2 * quad)) ** 2
assert abs(counted_crossing(1, 2, d, eta) / N_second - 1) < 1e-7

misfit = 0.01
modulus_GPa = 100.0
strain_eV = modulus_GPa * 1e9 * misfit ** 2 * (spacing_nm * 1e-9) ** 3 / q_e
N_strain_low = threshold(d + 2 * strain_eV / J_eV)
N_strain_high = threshold(d - 2 * strain_eV / J_eV)

# Two separate monolayer atoms against one two-atom column, unit film stiffness.
separate = np.diag([1 - d, 1 - d])
column = np.array([[2 - d, -1.0], [-1.0, 1.0]])
vibration_eV = 0.5 * kT_eV * (np.log(np.linalg.eigvalsh(column)).sum()
                              - np.log(np.linalg.eigvalsh(separate)).sum())
assert abs(vibration_eV - 0.5 * kT_eV * log(1 / (1 - d))) < 1e-12
N_vibration = threshold(d - vibration_eV / J_eV)
shift_per_kB = 4 * kT_eV / (d * J_eV)

# ---- output ----
print(f"Substrate bond weakening d: {d:.2f} (dimensionless)")
print(f"Film bond J: {J_eV:.2f} eV")
print(f"Substrate bond: {(1 - d) * J_eV:.3f} eV")
print(f"Lattice spacing: {spacing_nm:.2f} nm")
print(f"Temperature: {T:.0f} K; kT: {kT_eV:.5f} eV")
print(f"Bilayer crossing, formula: {N_star:.2f} atoms")
print(f"Bilayer crossing, counted bonds: {N_counted:.2f} atoms")
print(f"sqrt(N) at crossing: {sqrt(N_star):.3f} spacings")
print(f"Monolayer side at crossing: {sqrt(N_star) * spacing_nm:.2f} nm")
print(f"Bilayer side at crossing: {sqrt(N_star / 2) * spacing_nm:.2f} nm")
edge_eV = 2 * (sqrt(2) - 1) * sqrt(N_star) * J_eV
print(f"Extra edge cost at crossing: {edge_eV:.3f} eV")
print(f"Contact gain at crossing: {d * N_star / 2 * J_eV:.3f} eV")
for N in sample_sizes:
    print(f"Smooth E2-E1 at N={N}: {smooth_difference(N, d) * J_eV:+.4f} eV")
print(f"Trilayer overtakes bilayer, formula: {N_tri:.1f} atoms")
print(f"Trilayer overtakes bilayer, counted: {N_tri_counted:.1f} atoms")
print(f"Whole atoms, first bilayer win: {first_win} atoms")
print(f"Whole atoms, last size without a win: {last_no_win} atoms")
print(f"Whole-atom scan limit: {scan_limit} atoms")
print(f"Largest layer fully enumerated: {largest_enumerated} atoms")
for N in (200, 242, 275, 288):
    print(f"Whole-atom E2-E1 at N={N}: {integer_diff[N] * J_eV / 10:+.3f} eV")
print(f"Slope of E2-E1 at crossing: {slope * J_eV * 1000:.3f} meV/atom")
print(f"Shape barrier at crossing: {barrier * J_eV:.3f} eV")
print(f"Shape barrier divided by kT: {barrier * J_eV / kT_eV:.1f}")
print(f"Upper-layer fraction at barrier: {peak.x:.4f}")
print(f"Whole-atom shape barrier at N={N_int}: {integer_barrier * J_eV:.3f} eV")
print(f"Crossing for d=0.09: {threshold(0.09):.1f} atoms")
print(f"Crossing for d=0.11: {threshold(0.11):.1f} atoms")
print(f"Second-neighbour bond ratio eta: {eta:.2f} (dimensionless)")
print(f"Crossing with second neighbours, equal square layers: {N_second:.1f} atoms")
print(f"Misfit: {misfit * 100:.1f} percent; modulus: {modulus_GPa:.0f} GPa")
print(f"Coherent strain energy w: {strain_eV * 1000:.3f} meV/atom")
print(f"Crossing, lower strain bound: {N_strain_low:.1f} atoms")
print(f"Crossing, upper strain bound: {N_strain_high:.1f} atoms")
print(f"Vibrational cost per atom pair: {vibration_eV * 1000:.3f} meV")
print(f"Crossing with column vibrations: {N_vibration:.1f} atoms")
print(f"Crossing shift per k_B of entropy: {shift_per_kB:.2f} atoms")
print("PASS")
```

It prints:

```
Substrate bond weakening d: 0.10 (dimensionless)
Film bond J: 0.30 eV
Substrate bond: 0.270 eV
Lattice spacing: 0.29 nm
Temperature: 300 K; kT: 0.02585 eV
Bilayer crossing, formula: 274.52 atoms
Bilayer crossing, counted bonds: 274.52 atoms
sqrt(N) at crossing: 16.569 spacings
Monolayer side at crossing: 4.80 nm
Bilayer side at crossing: 3.40 nm
Extra edge cost at crossing: 4.118 eV
Contact gain at crossing: 4.118 eV
Smooth E2-E1 at N=100: +0.9853 eV
Smooth E2-E1 at N=200: +0.5147 eV
Smooth E2-E1 at N=275: -0.0036 eV
Smooth E2-E1 at N=400: -1.0294 eV
Trilayer overtakes bilayer, formula: 1454.7 atoms
Trilayer overtakes bilayer, counted: 1454.7 atoms
Whole atoms, first bilayer win: 242 atoms
Whole atoms, last size without a win: 301 atoms
Whole-atom scan limit: 1000 atoms
Largest layer fully enumerated: 9 atoms
Whole-atom E2-E1 at N=200: +0.300 eV
Whole-atom E2-E1 at N=242: -0.030 eV
Whole-atom E2-E1 at N=275: -0.060 eV
Whole-atom E2-E1 at N=288: -0.120 eV
Slope of E2-E1 at crossing: -7.500 meV/atom
Shape barrier at crossing: 1.845 eV
Shape barrier divided by kT: 71.4
Upper-layer fraction at barrier: 0.1340
Whole-atom shape barrier at N=275: 2.070 eV
Crossing for d=0.09: 338.9 atoms
Crossing for d=0.11: 226.9 atoms
Second-neighbour bond ratio eta: 0.10 (dimensionless)
Crossing with second neighbours, equal square layers: 327.0 atoms
Misfit: 1.0 percent; modulus: 100 GPa
Coherent strain energy w: 1.522 meV/atom
Crossing, lower strain bound: 226.3 atoms
Crossing, upper strain bound: 340.0 atoms
Vibrational cost per atom pair: 1.362 meV
Crossing with column vibrations: 301.2 atoms
Crossing shift per k_B of entropy: 3.45 atoms
PASS
```
